# Surface segregation in epitaxy: floating profile and two-state exchange

**Conventions.** Growth proceeds in whole monolayers at rate $F$ (monolayers per unit time). Contents $x$ are fractions of the sites of one monolayer. One growth cycle has three steps:

1. A host monolayer covers the surface at once.
2. For a time $1/F$, segregant passes between the new top layer and the layer just below it. Deeper layers are frozen.
3. A segregant dose, if any, is added to the top layer.

Of the segregant in the old top layer, a fraction $R$ has moved into the new one when step 2 ends, with $0<R<1$. There is no desorption.

## Problem 1. Profile inside a doped film

Cycles $n=1,\dots,N$ each supply a dose $x_0$ to an initially clean surface. $R$ is constant. Find the content $x_n$ left in layer $n$ after further growth.

**Solution.** Let $s_n$ be the content of the top layer at the end of cycle $n$. It holds what floated up plus the new dose:
$$s_n=R\,s_{n-1}+x_0,\qquad s_0=0 .$$
The geometric sum gives
$$s_n=x_0\,(1+R+\dots+R^{n-1})=x_0\,\frac{1-R^n}{1-R}.$$
In the next cycle the fraction $1-R$ stays behind and is then frozen:
$$\boxed{x_n=(1-R)\,s_n=x_0\,(1-R^n)},\qquad 1\le n\le N .$$
The content starts at $x_0(1-R)$ and approaches $x_0$. The floating content approaches $x_0/(1-R)$, so in a long film ($R^N\ll1$) a dilute surface requires $x_0/(1-R)\ll1$, which is stricter than $x_0\ll1$.

## Problem 2. Tail in the cap

After layer $N$ the dose stops and host growth continues. Find the tail and its decay length, and check that segregant is conserved.

**Solution.** Without a dose, $s_n=R\,s_{n-1}$, hence $s_n=s_N R^{\,n-N}$ and
$$\boxed{x_n=x_0\,(1-R^N)\,R^{\,n-N}},\qquad n\ge N .$$
Writing $R^{\,n-N}=e^{-(n-N)/\ell}$ gives
$$\ell=\frac{1}{\ln(1/R)}\ \text{monolayers},\qquad \lambda=\ell d,$$
with $d$ the monolayer spacing.

For a thick cap, the film holds
$$\sum_{n=1}^{N}x_n=Nx_0-x_0\,\frac{R(1-R^N)}{1-R},$$
and the cap holds
$$\sum_{n>N}x_n=x_0(1-R^N)\,\frac{R}{1-R}.$$
The sum is $Nx_0$, the supplied amount. What the leading edge lacks is found in the tail.

## Problem 3. Delta layer

A single dose $\theta$ is placed on the surface and capped. Find the profile, its mean displacement and its rms width.

**Solution.** This is $N=1$, $x_0=\theta$. Count $m=n-1$ from the intended plane:
$$x_m=\theta\,(1-R)\,R^m,\qquad m=0,1,2,\dots$$
After $M$ cap layers, the top layer holds the part still afloat, $\theta R^M$. The buried layers $m=0,\dots,M-1$ hold $\theta(1-R^M)$.

For a thick cap, $x_m/\theta$ is a geometric distribution. From $\sum mR^m=R/(1-R)^2$ and $\sum m^2R^m=R(1+R)/(1-R)^3$,
$$\langle m\rangle=\frac{R}{1-R},\qquad \langle m^2\rangle-\langle m\rangle^2=\frac{R(1+R)-R^2}{(1-R)^2}=\frac{R}{(1-R)^2}.$$
The rms width is $\sigma=\sqrt R/(1-R)$ monolayers.

## Problem 4. $R$ from two-state exchange

During step 2, a segregant atom below swaps with a host atom on top at rate $k_\uparrow$. The reverse swap has rate $k_\downarrow<k_\uparrow$. Find $R$ in the dilute limit.

**Solution.** Let $x_s$ and $x_b$ be the contents of the top layer and the layer below. A swap needs a host partner, so
$$\dot x_s=k_\uparrow x_b(1-x_s)-k_\downarrow x_s(1-x_b)
=k_\uparrow x_b-k_\downarrow x_s-(k_\uparrow-k_\downarrow)\,x_bx_s .$$
The last term is smaller than $x_s$ times the first. Drop it for $x_s\ll1$.

Let $p(t)$ be the fraction of the old top-layer content that is now on top. It starts at $p(0)=0$ and obeys
$$\dot p=k_\uparrow(1-p)-k_\downarrow p=k_\uparrow-Kp,\qquad K=k_\uparrow+k_\downarrow .$$
Thus $p(t)=(k_\uparrow/K)(1-e^{-Kt})$. The next monolayer ends the exchange at $t=1/F$:
$$\boxed{R=R_{\rm eq}\left[1-e^{-(k_\uparrow+k_\downarrow)/F}\right]},\qquad R_{\rm eq}=\frac{k_\uparrow}{k_\uparrow+k_\downarrow}.$$
The equation is linear, so $R$ does not depend on the content. This justifies the constant $R$ of Problems 1–3 at fixed $T$ and $F$.

## Problem 5. Energies

Moving a segregant atom from below to the top lowers the energy by $E_s>0$. The upward barrier is $E_a$, and both directions share the prefactor $\nu$. Find $R_{\rm eq}$.

**Solution.** Seen from the top, the barrier is higher by $E_s$:
$$k_\uparrow=\nu e^{-E_a/k_BT},\qquad k_\downarrow=\nu e^{-(E_a+E_s)/k_BT}.$$
The ratio is $k_\downarrow/k_\uparrow=e^{-E_s/k_BT}$, so
$$\boxed{R_{\rm eq}=\frac{1}{1+e^{-E_s/k_BT}}}.$$
Barrier and prefactor cancel here. They enter $R$ through $K/F$.

## Problem 6. Two regimes and a maximum

Find the limits of $R$ for slow and fast exchange, and the temperature of strongest segregation at fixed $F$.

**Solution.** Put $y=K/F$.

- **Kinetic regime, $y\ll1$:** $1-e^{-y}\to y$, so $R\to k_\uparrow/F=(\nu/F)\,e^{-E_a/k_BT}$. $R$ rises with $T$ and falls with $F$.
- **Equilibrium regime, $y\gg1$:** $R\to R_{\rm eq}$. $R$ falls with $T$ and is independent of $F$.

Take $K(T_\times)=F$ as the dividing line. There $R=(1-1/e)R_{\rm eq}$.

For the maximum, let $\beta=1/k_BT$ and $q=1-R_{\rm eq}$. Then $dy/d\beta=-y(E_a+E_sq)$ and $d\ln R_{\rm eq}/d\beta=E_sq$, so
$$\frac{d\ln R}{d\beta}=E_sq-\frac{y}{e^y-1}\,(E_a+E_sq).$$
Setting this to zero gives
$$\frac{e^y-1}{y}=1+\frac{E_a}{E_s\,q}.$$
As $T$ rises, $y$ and $q$ both grow. The left side therefore rises and the right side falls, so they cross at most once. At low $T$ the left side tends to 1 and the right side diverges, so $R$ rises up to the crossing and falls beyond it. Since $\ell$ increases with $R$, the decay length peaks at the same temperature.

## Problem 7. Sb delta layer in Si(001)

An Sb dose $\theta=$ 0.02 is capped with Si at $F=$ 0.1 monolayers per second. The model parameters are assumed: $\nu=$ 10¹³ s⁻¹, $E_a=$ 1.8 eV, $E_s=$ 0.5 eV and $d=$ 0.14 nm. Compare cap temperatures.

**Solution.** The top layer never holds more than $\theta$, so the term dropped in Problem 4 is below a fraction 0.02 of the upward term. The formulas give:

| $T$ (K) | $K/F$ | $1-R$: share left in the intended plane | $\lambda$ (nm) |
|---|---|---|---|
| 600 | 0.0760 | 0.927 | 0.0535 |
| 650 | 1.11 | 0.331 | 0.348 |
| 700 | 11.0 | 2.68 × 10⁻⁴ | 522 |
| 900 | 8340 | 0.00158 | 88.4 |

**Regimes.** The dividing line $K=F$ lies at $T_\times=$ 648 K.

- At 600 K, $R=$ 0.0732, against the kinetic limit $k_\uparrow/F=$ 0.0760.
- At 900 K, $1-R=$ 0.00158, against the equilibrium limit $1-R_{\rm eq}=$ 0.00158.
- The maximum condition gives 702 K. The model's tail is shorter at 900 K than at 700 K because the system has passed this maximum.

**Profile at 600 K.** The first three planes hold $x_0=$ 0.0185, $x_1=$ 0.00136 and $x_2=$ 9.92 × 10⁻⁵. The rms width is 0.0409 nm. At 650 K it is 0.346 nm.

**Floating dose at 700 K.** After 100 cap layers, the share $R^M=$ 0.974 is still on the surface. More than half of the Sb has not been buried.

## Problem 8. Keeping the delta layer sharp

In the same model:

(a) Find the highest temperature on the kinetic side that keeps $R\le R_*=$ 0.1.

(b) The cap starts at 600 K and is switched to 700 K between two cycles. How many cold layers bring the floating share to 0.0001 or less?

**Solution.** (a) For $e^{-E_s/k_BT}\ll1$, set $R_{\rm eq}\to1$ and $K\to k_\uparrow$. Then $R_*=1-e^{-k_\uparrow/F}$, or $k_\uparrow=F\ln[1/(1-R_*)]$. Solving for temperature,
$$T_*=\frac{E_a}{k_B\,\ln\!\left[\dfrac{\nu}{F\ln\frac{1}{1-R_*}}\right]} .$$
This gives $T_*=$ 605.7 K. The numerical root of the full expression for $R$ is 605.7 K. With $F$ ten times larger, the limit rises to 649.0 K, because each layer is covered sooner.

(b) After $m_0$ cold layers the floating share is $R_1^{m_0}$, with $R_1$ taken at 600 K. The condition is
$$m_0\ge\frac{\ln(1/c)}{\ln(1/R_1)},\qquad c=\text{allowed share}.$$
The smallest integer is $m_0=$ 4, a cold cap of 0.56 nm. The share still afloat is then 2.86 × 10⁻⁵.

From there on, growth at 700 K, with $R_3$ its exchange fraction, gives
$$x_m=\theta\,R_1^{m_0}(1-R_3)\,R_3^{\,m-m_0},\qquad m\ge m_0 .$$
The hot cap has the long decay length of 700 K, but it can receive no more than the small share $R_1^{m_0}$ of the dose. The cold layers set the total content of the tail, and the hot layers set its decay length.